Dear colleague,

A carrier or an exciton in a deformable crystal can lower its energy by distorting the lattice around it, but it must pay kinetic energy to stay in the distorted region. Whether it traps itself depends on how these two energies change with its size. I derive below the scaling argument of Emin and Holstein, which examines this with one variable, within a family of trial shapes, and then apply it to an exciton in a two-dimensional semiconductor channel.

## 1. Premises

1. One particle of effective mass $m$ moves in $d$ dimensions, with $d=1$, 2 or 3. Its wave function $\psi$ is normalised, and its density is $n=|\psi|^2$.
2. The lattice is classical and static, and it relaxes fully around $n$. Lattice kinetic energy and zero-point energy are left out of the model.
3. The short-range coupling acts through a dimensionless local strain $u(\mathbf r)$. The strain costs the energy $\tfrac12Ku^2$ per unit $d$-dimensional volume and shifts the particle's energy by $\Xi u$.
4. The long-range coupling acts through the lattice polarisation $\mathbf P$ of a uniform polar medium that fills three-dimensional space. It is independent of $u$.
5. The crystal is infinite. The zero of energy is the particle at rest, spread over the undistorted crystal.
6. The lattice sets a smallest size for the particle. I measure size by a dimensionless factor $L$, with $L=1$ at this smallest size, so that $L\ge1$. The continuum formulas are used down to $L=1$.

All formulas are in SI units.

## 2. Removing the lattice

**Short-range part.** The strain enters through the energy density $\Xi un+\tfrac12Ku^2$. Completing the square gives

$$
\Xi un+\tfrac12Ku^2=\tfrac12K\left(u+\frac{\Xi n}{K}\right)^2-\frac{\Xi^2n^2}{2K}.
$$

Since $K>0$, the lowest value is reached at $u=-\Xi n/K$. What remains is an attraction of the particle to its own density,

$$
-\frac{\Xi^2}{2K}\int n^2\,d^dr .
$$

This is a net energy. The coupling term contributes $-\Xi^2n^2/K$ per unit volume, and the elastic term returns half of that with a positive sign. The elastic energy stored in the lattice is therefore as large as the net gain. We shall need this for the emission energy.

**Long-range part.** A particle of charge $q$ produces the displacement field

$$
\mathbf D(\mathbf r)=\frac{q}{4\pi}\int n(\mathbf r')\,\frac{\mathbf r-\mathbf r'}{|\mathbf r-\mathbf r'|^3}\,d^dr' .
$$

Let $\kappa=1/\varepsilon_\infty-1/\varepsilon_s>0$, where $\varepsilon_\infty$ and $\varepsilon_s$ are the relative permittivities without and with the lattice response. The energy of the lattice polarisation in this field is

$$
\frac1{\varepsilon_0}\int\left(\frac{P^2}{2\kappa}-\mathbf P\cdot\mathbf D\right)d^3r .
$$

Its minimum lies at $\mathbf P=\kappa\mathbf D$ and equals $-(\kappa/2\varepsilon_0)\int D^2\,d^3r$. The electrostatic identity

$$
\int D^2\,d^3r=\frac{q^2}{4\pi}\iint\frac{n(\mathbf r)\,n(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^dr\,d^dr'
$$

turns this into a density-density attraction with a Coulomb kernel. For $d=2$ the density is a thin sheet within the three-dimensional medium. For smooth, localised densities the double integral is finite in $d=2$ and $d=3$. On a line of zero thickness it diverges logarithmically at short distance, so I use the polar term for $d=2$ and $d=3$.

After both relaxations the energy depends on $\psi$ alone:

$$
F[\psi]=\frac{\hbar^2}{2m}\int|\nabla\psi|^2d^dr-\frac{\Xi^2}{2K}\int n^2d^dr-\frac{\kappa q^2}{8\pi\varepsilon_0}\iint\frac{n(\mathbf r)n(\mathbf r')}{|\mathbf r-\mathbf r'|}d^dr\,d^dr'.
$$

## 3. Scaling the size

Take a smooth, localised, normalised shape $\varphi(\mathbf r)$ of the smallest permitted size, and stretch it by $L$:

$$
\psi_L(\mathbf r)=L^{-d/2}\,\varphi(\mathbf r/L).
$$

The prefactor preserves the norm. Substitute $\mathbf r=L\mathbf x$ in each integral.

- **Kinetic energy.** The squared gradient gives $L^{-2}$, the squared prefactor gives $L^{-d}$ and the volume element gives $L^{d}$. The product is $L^{-2}$.
- **Short-range energy.** The squared density gives $L^{-2d}$ and the volume element gives $L^d$. The product is $L^{-d}$.
- **Polar energy.** The two densities cancel the two volume elements, and the inverse distance gives $L^{-1}$.

Hence

$$
\boxed{E(L)=\frac{T}{L^2}-\frac{V_l}{L}-\frac{V_s}{L^d}}
$$

with three energies evaluated at $L=1$:

$$
T=\frac{\hbar^2}{2m}\int|\nabla\varphi|^2d^dr,\qquad
V_s=\frac{\Xi^2}{2K}\int|\varphi|^4d^dr,
$$

$$
V_l=\frac{\kappa q^2}{8\pi\varepsilon_0}\iint\frac{|\varphi(\mathbf r)|^2|\varphi(\mathbf r')|^2}{|\mathbf r-\mathbf r'|}\,d^dr\,d^dr'.
$$

As $L\to\infty$, $E(L)\to0$. This limit is the free state.

Each $\psi_L$ is a trial function for $F$. A negative $E(L)$ therefore proves that a state below the free one exists in the model. If $E(L)$ stays positive for one shape, that rules out binding within this family of functions, and another shape may still bind.

## 4. Short-range coupling alone

Set $V_l=0$ and $V_s>0$. The outcome depends on whether the attraction falls off more slowly than, as fast as, or faster than the kinetic energy.

**One dimension.** Here

$$
E=\frac{T}{L^2}-\frac{V_s}{L},\qquad \frac{dE}{dL}=\frac{V_sL-2T}{L^3}.
$$

The slope changes sign once, from negative to positive, at $L=2T/V_s$. This is a single minimum, with

$$
E_{\min}=\frac{V_s^2}{4T}-\frac{V_s^2}{2T}=-\frac{V_s^2}{4T}.
$$

The energy is negative however small $V_s$ is, so there is no threshold. The minimum lies inside the permitted range if $V_s<2T$. For $V_s\ge2T$ the energy rises throughout $L>1$, and the lowest state sits at $L=1$ with energy $T-V_s$.

**Two dimensions.** Both terms now have the same power:

$$
E=\frac{T-V_s}{L^2}.
$$

If $V_s<T$, the energy is positive at every finite size and falls towards zero as the particle spreads, so the family favours the free state. If $V_s>T$, the energy is negative and falls as the particle shrinks. It collapses to $L=1$, where $E=T-V_s$. The threshold is $V_s=T$, at which the energy is zero for every $L$. No barrier separates large from small sizes on either side of the threshold.

**Three dimensions.** Now

$$
E=\frac{T}{L^2}-\frac{V_s}{L^3},\qquad \frac{dE}{dL}=\frac{3V_s-2TL}{L^4}.
$$

The slope changes from positive to negative at $L_b=3V_s/(2T)$, so this stationary point is a maximum. Its height is

$$
E(L_b)=\frac{4T^3}{9V_s^2}-\frac{8T^3}{27V_s^2}=\frac{4T^3}{27V_s^2}.
$$

There is no minimum at an intermediate size. The particle is either free or collapsed at $L=1$, in three regimes:

- For $V_s\le2T/3$ the maximum is not inside the range $L>1$. The energy falls all the way outwards, and the particle spreads.
- For $2T/3<V_s<T$ the collapsed state is a local minimum with positive energy $T-V_s$. It is metastable against the free state along this path.
- For $V_s>T$ the collapsed state lies below the free one. A free particle must still cross the height $4T^3/(27V_s^2)$ along this path.

A different sequence of shapes may pass lower, so this height is an upper bound on the model's barrier from the free side.

## 5. Polar coupling alone

Set $V_s=0$ and $V_l>0$, with $d=2$ or $d=3$. The energy has the form already met in one dimension, with $V_l$ in place of $V_s$. If $V_l<2T$, there is a single minimum at

$$
L=\frac{2T}{V_l},\qquad E=-\frac{V_l^2}{4T}.
$$

This is the large polaron. It needs no threshold, because at large $L$ the attraction $V_l/L$ outweighs the cost $T/L^2$. For $V_l\ge2T$ the minimum moves to the smallest size.

## 6. Both couplings together

**Two dimensions.** The short-range term reduces the kinetic coefficient:

$$
E=\frac{T-V_s}{L^2}-\frac{V_l}{L}.
$$

For $V_s<T$ the previous result holds with $T$ replaced by $T-V_s$. The minimum is at $L=2(T-V_s)/V_l$, provided that this exceeds 1, and its energy is $-V_l^2/[4(T-V_s)]$. For $V_s\ge T$ the energy rises with $L$ everywhere, and the particle collapses.

**Three dimensions.** The slope is

$$
\frac{dE}{dL}=\frac{V_lL^2-2TL+3V_s}{L^4}.
$$

If $3V_lV_s<T^2$, the numerator has two positive roots,

$$
L_\pm=\frac{T\pm\sqrt{T^2-3V_lV_s}}{V_l}.
$$

The slope is negative between them and positive outside. Thus $L_-$ is a maximum and $L_+$ is a minimum. Beyond $L_+$ the energy rises towards zero, so $E(L_+)<0$.

If $L_->1$, the collapsed state at $L=1$ is a second local minimum, with energy $T-V_l-V_s$. A large polaron and a collapsed one then coexist, separated by the maximum at $L_-$, and the one with the higher energy is metastable along this path. If $3V_lV_s\ge T^2$, the slope is nowhere negative and the collapsed state alone remains.

The single-coupling results are collected here, for couplings weak enough that the intermediate minima lie at $L>1$:

| Coupling | Dimension | Outcome within the family |
|---|---|---|
| short-range | 1 | one minimum, $E=-V_s^2/(4T)$ |
| short-range | 2 | free for $V_s<T$, collapsed for $V_s>T$ |
| short-range | 3 | free or collapsed, with a barrier when $V_s>2T/3$ |
| polar | 2 or 3 | large polaron, $E=-V_l^2/(4T)$ |

## 7. An exciton in a two-dimensional channel

Consider a model channel made of one semiconductor monolayer that holds one exciton. All its parameters are assumed, so the results belong to the model.

**Reduction to one particle.** Let the electron and the hole have equal masses, each an assumed 0.5 free-electron masses. The exciton's total mass $M$ is then 1.0 free-electron mass, and $M$ takes the place of $m$. The relative motion stays fixed in a state whose density is even in the electron-hole separation $\mathbf s$. The strain acts at the centre of mass $\mathbf R$.

The electron sits at $\mathbf R+\mathbf s/2$ and the hole at $\mathbf R-\mathbf s/2$. Replacing $\mathbf s$ by $-\mathbf s$ exchanges the two positions and leaves the probability unchanged. The electron and hole densities are therefore equal, their charges cancel at every point, and $\mathbf D=0$. Hence $V_l=0$, and the two-dimensional short-range case applies.

**The two energies.** For the centre of mass I take a Gaussian of smallest width $w$:

$$
\varphi(\mathbf R)=\frac{1}{\sqrt\pi\,w}\,e^{-R^2/(2w^2)}.
$$

Its integrals are $\int|\nabla\varphi|^2d^2R=1/w^2$ and $\int\varphi^4d^2R=1/(2\pi w^2)$. They give

$$
T=\frac{\hbar^2}{2Mw^2},\qquad V_s=\frac{\Xi^2}{4\pi Kw^2}.
$$

Both contain $1/w^2$, so the width drops out of the condition $V_s>T$. It becomes

$$
|\Xi|>\Xi_c=\hbar\sqrt{\frac{2\pi K}{M}} .
$$

**Numbers.** I assume a width $w$ of 0.5 nm, a stiffness $K$ of 120 eV/nm² and a coupling $\Xi$ of 10 eV per unit area strain. The results are:

- kinetic energy $T$: 152 meV
- lattice gain $V_s$: 265 meV
- threshold coupling $\Xi_c$: 7.58 eV

The assumed coupling exceeds the threshold, so the exciton collapses to the smallest size. Its energy relative to the free exciton is $T-V_s$, or −113 meV.

**What you would see in emission.** Suppose that the lattice does not move while the exciton recombines. The free exciton leaves an undistorted crystal behind. The self-trapped exciton starts lower by $V_s-T$ and leaves behind the elastic energy $V_s$ found in Section 2. Its photon is therefore redder than that of the free exciton by

$$
(V_s-T)+V_s=2V_s-T,
$$

which is 378 meV in this model. The red shift exceeds the trapping energy $V_s-T$ by the elastic energy $V_s$, so to obtain the trapping energy from the shift you must first subtract that elastic energy.